# Largest percolating probe in silica from periodic Delaunay voids and union-find: a program that tests the result

```python
# Result under test: for equal hard spheres in a periodic cube, the largest distance D_c
# that a travelling probe centre can keep from all sphere centres is the weight of the
# Voronoi edge at which union-find, fed edges in decreasing weight, first closes a loop
# that winds around the cell. Probe diameter = 2 (D_c - r_O).
# Symbols: L cell side, R circumradius of a Delaunay tetrahedron (a void), w edge weight
# (smallest distance to the atoms along a Voronoi edge), r_O oxygen radius.
# Lengths are in angstrom inside the program and are printed in nm.
import numpy as np
from itertools import product, combinations
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, brentq
from scipy.spatial import Delaunay, cKDTree

IMAGES = np.array(list(product((-1, 0, 1), repeat=3)))
HOME = 13  # position of the image (0,0,0)


def void_network(points, L):
    """Periodic Delaunay tessellation and its dual graph of voids."""
    points = points % L
    n = len(points)
    cloud = (points[None] + L * IMAGES[:, None]).reshape(-1, 3)
    simplices = Delaunay(cloud).simplices
    simplices = simplices[(simplices // n == HOME).any(axis=1)]
    image_list = [tuple(int(c) for c in im) for im in IMAGES]
    tetrahedra = {}
    for simplex in simplices.tolist():
        verts = sorted((v % n,) + image_list[v // n] for v in simplex)
        _, bx, by, bz = verts[0]
        key = tuple((a, x - bx, y - by, z - bz) for a, x, y, z in verts)
        tetrahedra.setdefault(key, len(tetrahedra))
    verts = np.array(list(tetrahedra))
    corner = points[verts[:, :, 0]] + L * verts[:, :, 1:]
    sides = corner[:, 1:] - corner[:, :1]
    volume = np.abs(np.linalg.det(sides)).sum() / 6
    rhs = 0.5 * (sides ** 2).sum(axis=2)
    local = np.linalg.solve(sides, rhs[:, :, None])[:, :, 0]
    centre = corner[:, 0] + local
    radius = np.linalg.norm(local, axis=1)
    assert 2 * radius.max() < L  # one shell of images is enough
    faces = {}
    for key, t in tetrahedra.items():
        for face in combinations(key, 3):
            _, bx, by, bz = face[0]
            fkey = tuple((a, x - bx, y - by, z - bz) for a, x, y, z in face)
            faces.setdefault(fkey, []).append((t, bx, by, bz))
    assert all(len(owners) == 2 for owners in faces.values())
    owners = np.array(list(faces.values()))
    i, j = owners[:, 0, 0], owners[:, 1, 0]
    base = owners[:, 0, 1:]
    shift = base - owners[:, 1, 1:]
    fverts = np.array(list(faces))
    tri = points[fverts[:, :, 0]] + L * (fverts[:, :, 1:] + base[:, None])
    start, end = centre[i], centre[j] + L * shift
    along = end - start
    length2 = np.maximum((along ** 2).sum(axis=1), 1e-30)
    t = np.clip(((tri[:, 0] - start) * along).sum(axis=1) / length2, 0, 1)
    weight = np.linalg.norm(start + t[:, None] * along - tri[:, 0], axis=1)
    return dict(n=len(radius), i=i, j=j, shift=shift, w=weight, R=radius,
                centre=centre, volume=volume, tri=tri, start=start, end=end)


def thresholds(net, weight=None):
    """Weights at which the winding loops first span 1, 2 and 3 directions."""
    w = net["w"] if weight is None else weight
    parent = list(range(net["n"]))
    offset = [np.zeros(3, dtype=int) for _ in parent]
    size = [1] * len(parent)
    loops = [[] for _ in parent]

    def find(x):
        path = []
        while parent[x] != x:
            path.append(x)
            x = parent[x]
        total = np.zeros(3, dtype=int)
        for y in reversed(path):
            total = total + offset[y]
            offset[y] = total
            parent[y] = x
        return x

    found = []
    for e in np.argsort(-w):
        a, b = int(net["i"][e]), int(net["j"][e])
        ra, rb = find(a), find(b)
        v = offset[a] + net["shift"][e] - offset[b]
        if ra != rb:
            if size[ra] < size[rb]:
                ra, rb, v = rb, ra, -v
            parent[rb], offset[rb] = ra, v
            size[ra] += size[rb]
            loops[ra] = loops[ra] + loops[rb]
        elif v.any():
            loops[ra].append(v)
        else:
            continue
        rank = np.linalg.matrix_rank(np.array(loops[ra])) if loops[ra] else 0
        while len(found) < rank:
            found.append(float(w[e]))
        if rank == 3:
            return found
    raise AssertionError("network does not wind in three directions")


def flood_winds(free, n):
    """Does any face-connected set of free voxels reach its own periodic image?"""
    open_voxels = set(np.flatnonzero(free).tolist())
    seen = {}
    for seed in open_voxels:
        if seed in seen:
            continue
        seen[seed] = 0
        stack = [seed]
        while stack:
            node = stack.pop()
            code = seen[node]
            for stride, unit in ((1, 1), (n, 1000), (n * n, 1000000)):
                c = node // stride % n
                up = (node + stride, code) if c < n - 1 else (
                    node - (n - 1) * stride, code + unit)
                down = (node - stride, code) if c > 0 else (
                    node + (n - 1) * stride, code - unit)
                for neighbour, new_code in (up, down):
                    if neighbour in open_voxels:
                        if neighbour not in seen:
                            seen[neighbour] = new_code
                            stack.append(neighbour)
                        elif seen[neighbour] != new_code:
                            return True
    return False


def cristobalite(L):
    """Ideal cristobalite, 2x2x2 cubic cells: sites and the Si pair of each O."""
    fcc = np.array([(0, 0, 0), (0, 4, 4), (4, 0, 4), (4, 4, 0)])
    cells = 8 * np.array(list(product((0, 1), repeat=3)))
    first = (cells[:, None] + fcc).reshape(-1, 3)
    silicon = np.vstack([first, first + 2]) % 16
    index = {tuple(s): k for k, s in enumerate(silicon.tolist())}
    oxygen, bridge = [], []
    for k, s in enumerate(first):
        for half in ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)):
            half = np.array(half)
            oxygen.append((s + half) % 16)
            bridge.append((k, index[tuple(((s + 2 * half) % 16).tolist())]))
    return np.vstack([silicon, oxygen]) * L / 16, np.array(bridge)


BOND = 1.61  # target Si-O length


def oxygens_of(bridge):
    return (np.argsort(bridge.ravel(), kind="stable") // 2).reshape(-1, 4)


def relax(x, bridge, L, steps):
    """Minimise the spring energy (eV) of a fully bonded silica network."""
    n_si, n = len(bridge) // 2, len(x)
    o = n_si + np.arange(len(bridge))
    cage = n_si + oxygens_of(bridge)
    pairs = list(combinations(range(4), 2))
    oo_i = np.concatenate([cage[:, a] for a, b in pairs])
    oo_j = np.concatenate([cage[:, b] for a, b in pairs])
    bi = np.concatenate([bridge[:, 0], bridge[:, 1], bridge[:, 0], oo_i])
    bj = np.concatenate([o, o, bridge[:, 1], oo_j])
    counts = [2 * len(o), len(o), len(oo_i)]
    rest = np.repeat([BOND, 3.09, BOND * np.sqrt(8 / 3)], counts)
    stiff = np.repeat([27.0, 4.0, 8.0], counts)
    bonded = np.zeros((n, n), dtype=bool)
    bonded[bi, bj] = bonded[bj, bi] = True
    iu, ju = np.triu_indices(n, 1)
    gap = x[iu] - x[ju]
    gap -= L * np.rint(gap / L)
    near = ((gap ** 2).sum(axis=1) < 25) & ~bonded[iu, ju]
    iu, ju = iu[near], ju[near]
    kind = (iu >= n_si).astype(int) + (ju >= n_si)
    ii, jj = np.concatenate([bi, iu]), np.concatenate([bj, ju])
    rest = np.concatenate([rest, np.array([3.8, 3.3, 3.0])[kind]])
    stiff = np.concatenate([stiff, np.full(len(iu), 4.0)])
    n_bonded = len(bi)

    def energy(flat):
        y = flat.reshape(-1, 3)
        v = y[ii] - y[jj]
        v -= L * np.rint(v / L)
        r = np.sqrt((v ** 2).sum(axis=1)) + 1e-12
        s = r - rest
        s[n_bonded:] = np.minimum(s[n_bonded:], 0)  # unbonded pairs only repel
        pull = (stiff * s / r)[:, None] * v
        grad = np.stack([np.bincount(ii, pull[:, a], n) - np.bincount(jj, pull[:, a], n)
                         for a in range(3)], axis=1)
        return 0.5 * (stiff * s * s).sum(), grad.ravel()

    out = minimize(energy, x.ravel(), jac=True, method="L-BFGS-B",
                   options={"maxiter": steps})
    return out.x.reshape(-1, 3), float(out.fun)


def switch_bonds(bridge, rng):
    """Exchange one neighbour between two linked Si, keeping all coordinations."""
    linked = {frozenset(p) for p in bridge.tolist()}
    attached = oxygens_of(bridge)
    while True:
        middle = rng.integers(len(bridge))
        a, b = rng.permutation(bridge[middle])
        p, q = rng.choice(attached[a]), rng.choice(attached[b])
        if p == middle or q == middle:
            continue
        c, d = bridge[p].sum() - a, bridge[q].sum() - b
        if len({int(a), int(b), int(c), int(d)}) < 4:
            continue
        if frozenset((int(b), int(c))) in linked or frozenset((int(a), int(d))) in linked:
            continue
        new = bridge.copy()
        new[p], new[q] = (b, c), (a, d)
        return new


FORCED, TRIALS = 12, 60


def make_glass(L, seed):
    rng = np.random.default_rng(seed)
    x, bridge = cristobalite(L)
    x, e = relax(x + rng.normal(0, 0.1, x.shape), bridge, L, 100)
    for _ in range(FORCED):
        options = []
        for _ in range(2):
            trial = switch_bonds(bridge, rng)
            options.append((*relax(x, trial, L, 40), trial))
        x, e, bridge = min(options, key=lambda item: item[1])
    for _ in range(TRIALS):
        trial = switch_bonds(bridge, rng)
        y, e_new = relax(x, trial, L, 40)
        if e_new < e:
            x, e, bridge = y, e_new, trial
    for _ in range(3):
        x, e = relax(x, bridge, L, 150)
    return x % L, bridge, e


# ---- cell of the example -------------------------------------------------------
density, n_units, molar_mass = 2.20, 64, 60.08  # g/cm3, SiO2 units, g/mol
L = (n_units * molar_mass / (density * const.N_A)) ** (1 / 3) * 1e8
r_O = 1.35
temperature = 1273.0
shear_modulus = 31e9
molecules = {"H2O": 2.7, "H2": 2.9, "O2": 3.5}
print(f"density {density:.2f} g/cm3, SiO2 units {n_units}, cell side {L/10:.4f} nm")
print(f"oxygen radius {r_O/10:.3f} nm, temperature {temperature:.0f} K, "
      f"shear modulus {shear_modulus/1e9:.0f} GPa")

# ---- crystals with bottlenecks known from geometry -----------------------------
rng = np.random.default_rng(5)
grid2 = np.array(list(product((0, 1), repeat=3)))
a_cubic = 4.0
fcc = np.array([(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)])
bcc = np.array([(0, 0, 0), (.5, .5, .5)])
ideal, _ = cristobalite(L)
crystals = [
    ("fcc", (grid2[:, None] + fcc).reshape(-1, 3) * a_cubic, 2 * a_cubic,
     a_cubic / np.sqrt(6)),
    ("bcc", (grid2[:, None] + bcc).reshape(-1, 3) * a_cubic, 2 * a_cubic,
     3 * np.sqrt(2) / 8 * a_cubic),
    ("cristobalite O", ideal[n_units:], L, L / 2 * np.sqrt(2) / 4)]
for name, sites, side, expected in crystals:
    jitter = rng.uniform(-1e-3, 1e-3, sites.shape)  # lifts cospherical ties
    value = thresholds(void_network(sites + jitter, side))[0]
    # moving every site by at most delta moves the threshold by at most delta
    assert abs(value - expected) <= np.linalg.norm(jitter, axis=1).max() + 1e-8, name
    print(f"{name}: D_c network {value/10:.5f} nm, geometry {expected/10:.5f} nm")

# ---- model glasses -------------------------------------------------------------
n_grid = 64
h = L / n_grid
axis = np.arange(n_grid) * h
voxels = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), axis=-1).reshape(-1, 3)
print(f"bond switches: forced {FORCED}, downhill trials {TRIALS}; "
      f"voxel side {h/10:.4f} nm")
_, crystal_bridge = cristobalite(L)
crystal_links = {frozenset(p) for p in crystal_bridge.tolist()}
critical, first_glass = [], None
for number, seed in enumerate((11, 22, 33), start=1):
    x, bridge, strain = make_glass(L, seed)
    oxygen = x[n_units:]
    arm = x[bridge] - oxygen[:, None]
    arm -= L * np.rint(arm / L)
    bond = np.linalg.norm(arm, axis=2)
    angle = np.degrees(np.arccos((arm[:, 0] * arm[:, 1]).sum(axis=1) / bond.prod(axis=1)))
    assert 1.5 < bond.mean() < 1.75
    changed = sum(frozenset(p) not in crystal_links for p in bridge.tolist())

    net = void_network(oxygen, L)
    tree = cKDTree(oxygen % L, boxsize=L)
    assert abs(net["volume"] / L ** 3 - 1) < 1e-9
    assert np.allclose(tree.query(net["centre"] % L)[0], net["R"], atol=1e-6)
    assert len(net["w"]) == 2 * net["n"]

    # edge weight from face circumradius and the sides on which the voids lie
    tri = net["tri"]
    s1, s2, s3 = (np.linalg.norm(tri[:, p] - tri[:, q], axis=1)
                  for p, q in ((0, 1), (1, 2), (2, 0)))
    normal = np.cross(tri[:, 1] - tri[:, 0], tri[:, 2] - tri[:, 0])
    face_R = s1 * s2 * s3 / (2 * np.linalg.norm(normal, axis=1))
    side1 = ((net["start"] - tri[:, 0]) * normal).sum(axis=1)
    side2 = ((net["end"] - tri[:, 0]) * normal).sum(axis=1)
    opposite = side1 * side2 <= 0
    smaller_void = np.minimum(net["R"][net["i"]], net["R"][net["j"]])
    assert np.allclose(net["w"], np.where(opposite, face_R, smaller_void), atol=1e-6)

    D = thresholds(net)
    D_face = thresholds(net, face_R)[0]
    assert D_face <= D[0] + 1e-6
    moved = thresholds(void_network(oxygen + rng.uniform(0, L, 3), L))
    assert np.allclose(moved, D, atol=1e-6)

    # voxel flood fill knows nothing of the tessellation
    distance = tree.query(voxels)[0]
    low, high = D[0] - np.sqrt(3) / 2 * h - 1e-6, D[0] + h / 2 + 1e-6
    assert flood_winds(distance >= low, n_grid)
    assert not flood_winds(distance >= high, n_grid)

    D_with_si = thresholds(void_network(x, L))[0]
    assert D_with_si <= D[0] + 1e-6
    critical.append(D[0])
    if first_glass is None:
        first_glass = oxygen
    passing = [m for m, size in molecules.items() if size <= 2 * (D[0] - r_O)]
    largest = max(passing, key=molecules.get) if passing else "none"
    print(f"glass {number}: Si-O {bond.mean()/10:.4f} +- {bond.std()/10:.4f} nm, "
          f"Si-O-Si {angle.mean():.1f} +- {angle.std():.1f} deg")
    print(f"  links changed {changed} of {len(bridge)}, "
          f"spring energy {strain/n_units:.3f} eV per SiO2")
    print(f"  voids {net['n']}, faces {len(net['w'])}, voids on one side of face "
          f"{(~opposite).sum()}, open at D_c {(net['w'] >= D[0]).sum()}")
    print(f"  largest void R {net['R'].max()/10:.4f} nm; D for 1,2,3 directions "
          f"{D[0]/10:.4f} {D[1]/10:.4f} {D[2]/10:.4f} nm")
    print(f"  D_c from face circumradii only {D_face/10:.4f} nm, "
          f"with Si as equal spheres {D_with_si/10:.4f} nm")
    print(f"  flood fill: winds at {low/10:.4f} nm, blocked at {high/10:.4f} nm")
    print(f"  probe diameter {2*(D[0]-r_O)/10:.4f} nm, largest listed molecule: {largest}")

critical = np.array(critical)
D_mean = critical.mean()
probe = D_mean - r_O
print(f"mean D_c {D_mean/10:.4f} nm, sample standard deviation "
      f"{critical.std(ddof=1)/10:.4f} nm")
print(f"mean probe diameter {2*probe/10:.4f} nm = {2*probe:.3f} angstrom")

# ---- sizes of neglected effects ------------------------------------------------
print(f"mean probe diameter if oxygen radius is 0.150 nm: {2*(D_mean-1.5)/10:.4f} nm")
rms_axis = 0.12
snapshots = []
for _ in range(6):
    kick = rng.normal(0, rms_axis, first_glass.shape)
    value = thresholds(void_network(first_glass + kick, L))[0]
    assert abs(value - critical[0]) <= np.linalg.norm(kick, axis=1).max() + 1e-6
    snapshots.append(value)
print(f"assumed rms displacement per axis {rms_axis/10:.3f} nm, snapshots {len(snapshots)}")
print(f"  glass 1 D_c over snapshots: mean {np.mean(snapshots)/10:.4f}, "
      f"min {min(snapshots)/10:.4f}, max {max(snapshots)/10:.4f} nm")


def dilation_energy(cavity, growth):
    """Elastic energy in eV to widen a spherical cavity; lengths in angstrom."""
    return 8 * np.pi * shear_modulus * cavity * growth ** 2 * 1e-30 / const.e


def strain_density_times_shell(s, cavity, growth):
    radial = -2 * growth * cavity ** 2 / s ** 3
    hoop = growth * cavity ** 2 / s ** 3
    return shear_modulus * (radial ** 2 + 2 * hoop ** 2) * 4 * np.pi * s ** 2


integral = quad(strain_density_times_shell, 1.2, np.inf, args=(1.2, 0.3))[0]
assert abs(integral * 1e-30 / const.e / dilation_energy(1.2, 0.3) - 1) < 1e-6

kT = const.k * temperature / const.e
print(f"thermal energy kT {kT:.4f} eV")
for name, size in molecules.items():
    growth = max(size / 2 - probe, 0.0)
    cost = dilation_energy(probe, growth)
    print(f"{name}: diameter {size/10:.2f} nm, radial growth {growth/10:.4f} nm, "
          f"dilation {cost:.3f} eV, exp(-E/kT) {np.exp(-cost/kT):.2e}")
o2_length = 1.2
width = brentq(lambda b: b ** 3 + 1.5 * o2_length * b ** 2 - molecules["O2"] ** 3,
               0.5, molecules["O2"])
growth = max(width / 2 - probe, 0.0)
print(f"O2 as capsule of equal volume: axis {o2_length/10:.2f} nm, width {width/10:.4f} nm, "
      f"dilation {dilation_energy(probe, growth):.3f} eV")
for name, mass in (("H2", 2.016), ("O2", 31.998)):
    wave = const.h / np.sqrt(2 * np.pi * mass * const.atomic_mass * const.k * temperature)
    print(f"{name} thermal wavelength {wave*1e9:.4f} nm")
print("checks complete")
```

Output:

```
density 2.20 g/cm3, SiO2 units 64, cell side 1.4264 nm
oxygen radius 0.135 nm, temperature 1273 K, shear modulus 31 GPa
fcc: D_c network 0.16333 nm, geometry 0.16330 nm
bcc: D_c network 0.21215 nm, geometry 0.21213 nm
cristobalite O: D_c network 0.25213 nm, geometry 0.25216 nm
bond switches: forced 12, downhill trials 60; voxel side 0.0223 nm
glass 1: Si-O 0.1658 +- 0.0043 nm, Si-O-Si 155.8 +- 14.5 deg
  links changed 29 of 128, spring energy 1.719 eV per SiO2
  voids 858, faces 1716, voids on one side of face 659, open at D_c 539
  largest void R 0.3146 nm; D for 1,2,3 directions 0.2380 0.2313 0.2308 nm
  D_c from face circumradii only 0.2380 nm, with Si as equal spheres 0.2380 nm
  flood fill: winds at 0.2187 nm, blocked at 0.2491 nm
  probe diameter 0.2059 nm, largest listed molecule: none
glass 2: Si-O 0.1644 +- 0.0036 nm, Si-O-Si 153.8 +- 13.8 deg
  links changed 26 of 128, spring energy 1.169 eV per SiO2
  voids 857, faces 1714, voids on one side of face 639, open at D_c 634
  largest void R 0.3153 nm; D for 1,2,3 directions 0.2367 0.2350 0.2340 nm
  D_c from face circumradii only 0.2367 nm, with Si as equal spheres 0.2367 nm
  flood fill: winds at 0.2174 nm, blocked at 0.2479 nm
  probe diameter 0.2034 nm, largest listed molecule: none
glass 3: Si-O 0.1658 +- 0.0039 nm, Si-O-Si 154.7 +- 13.7 deg
  links changed 27 of 128, spring energy 1.862 eV per SiO2
  voids 854, faces 1708, voids on one side of face 601, open at D_c 393
  largest void R 0.3306 nm; D for 1,2,3 directions 0.2484 0.2316 0.2267 nm
  D_c from face circumradii only 0.2484 nm, with Si as equal spheres 0.2476 nm
  flood fill: winds at 0.2291 nm, blocked at 0.2596 nm
  probe diameter 0.2268 nm, largest listed molecule: none
mean D_c 0.2410 nm, sample standard deviation 0.0064 nm
mean probe diameter 0.2121 nm = 2.121 angstrom
mean probe diameter if oxygen radius is 0.150 nm: 0.1821 nm
assumed rms displacement per axis 0.012 nm, snapshots 6
  glass 1 D_c over snapshots: mean 0.2370, min 0.2304, max 0.2428 nm
thermal energy kT 0.1097 eV
H2O: diameter 0.27 nm, radial growth 0.0290 nm, dilation 0.433 eV, exp(-E/kT) 1.94e-02
H2: diameter 0.29 nm, radial growth 0.0390 nm, dilation 0.783 eV, exp(-E/kT) 7.95e-04
O2: diameter 0.35 nm, radial growth 0.0690 nm, dilation 2.452 eV, exp(-E/kT) 1.95e-10
O2 as capsule of equal volume: axis 0.12 nm, width 0.2991 nm, dilation 0.977 eV
H2 thermal wavelength 0.0345 nm
O2 thermal wavelength 0.0087 nm
checks complete
```
